# Vacancy-limited diffusion of substitutional copper in germanium: verification in Python

```python
"""
Result under test: substitutional copper (Cu_s) in germanium, formed by
Cu_i + V <-> Cu_s with interstitial copper at its solubility and vacancies
supplied only by the surface, diffuses with the constant diffusivity
    D_eff = D_V C_V / (C_V + C_s)      (C_V, C_s: equilibrium values).
Symbols: s, v, i = concentrations of Cu_s, V, Cu_i over their equilibrium
values; D_V, D_i = diffusivities of V and Cu_i;
eps = D_V C_V / (D_i C_i); f = tracer correlation factor of vacancy diffusion.
Lengths in cm, times in s, concentrations in cm^-3 unless printed otherwise.
"""
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.sparse import lil_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import erfc

# ---------- correlation factor from a vacancy walk on the diamond lattice ----
BONDS = np.array([(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)])


def neighbours(site):
    sign = 1 if site[0] % 2 == 0 else -1
    return [tuple(int(c) for c in np.array(site) + sign * b) for b in BONDS]


def correlation_factor(shells):
    """Tracer at the origin; the vacancy starts on the neighbour BONDS[0]."""
    origin = (0, 0, 0)
    index, front = {}, [origin]
    for _ in range(shells):
        new_front = []
        for site in front:
            for nb in neighbours(site):
                if nb != origin and nb not in index:
                    index[nb] = len(index)
                    new_front.append(nb)
        front = new_front
    matrix = lil_matrix((len(index), len(index)))
    source = np.zeros(len(index))
    for site, row in index.items():
        matrix[row, row] = 1.0
        for nb in neighbours(site):
            if nb == origin:      # the vacancy exchanges with the tracer here
                source[row] += 0.25 * np.dot(site, BONDS[0]) / 3.0
            elif nb in index:
                matrix[row, index[nb]] = -0.25
    projection = spsolve(matrix.tocsc(), source)
    mean_cosine = -projection[index[(1, 1, 1)]]
    return mean_cosine, (1 + mean_cosine) / (1 - mean_cosine)


mean_cos, f_lattice = correlation_factor(13)
assert abs(mean_cos + 1 / 3) < 3e-3
assert abs(f_lattice - 0.5) < 3e-3

# ---------- example inputs (illustrative values for Ge at 900 K) ----------
T = 900.0
time_end = 3600.0
half_wafer = 250e-4
C_0 = 4.4e22            # Ge atoms
D_SD = 8e-17            # Ge self-diffusivity
C_s = 5e15              # solubility of Cu_s
C_i = 2e14              # solubility of Cu_i
D_i = 5e-5
C_V = 1e14              # model choice; at fixed D_V*C_V it hardly affects D_eff but sets s_0
r_capture = 0.5e-7      # capture radius, also used as dislocation core radius
gap_eV = 0.40           # Ge gap at T
N_band_300 = 7e18       # sqrt(Nc*Nv) at 300 K
rho_disl = 1e3          # dislocations per cm^2

f_exact = 0.5
P_V = D_SD * C_0 / f_exact          # D_V*C_V
D_V = P_V / C_V
D_eff = P_V / (C_V + C_s)
eps = P_V / (D_i * C_i)
k_forward = 4 * np.pi * r_capture * (D_i + D_V)
k_release = k_forward * C_i * C_V / C_s
capture_length = np.sqrt(D_V / (k_forward * C_i))


# ---------- full three-species reaction-diffusion model ----------------------
def simulate(ratio_V, ratio_i, p_V, p_i, rate, v_start):
    """ratio_X = C_X/C_s, p_X = D_X*C_X/C_s; mirror plane at mid-wafer."""
    n = 240
    x = half_wafer * np.sinh(4 * np.linspace(0, 1, n)) / np.sinh(4)
    h = np.diff(x)
    width = np.empty(n)
    width[1:-1] = 0.5 * (h[1:] + h[:-1])
    width[0], width[-1] = 0.5 * h[0], 0.5 * h[-1]

    def laplacian(g):
        slope = np.diff(g) / h
        out = np.zeros(n)
        out[1:-1] = np.diff(slope) / width[1:-1]
        out[-1] = -slope[-1] / width[-1]
        return out

    def rhs(_, y):
        s, v, i = y.reshape(n, 3).T
        reaction = rate * (i * v - s)
        dv = (p_V * laplacian(v) - reaction) / ratio_V
        di = (p_i * laplacian(i) - reaction) / ratio_i
        dv[0] = di[0] = 0.0          # surface keeps V and Cu_i at equilibrium
        return np.column_stack([reaction, dv, di]).ravel()

    start = np.zeros((n, 3))
    start[:, 1] = v_start
    start[0, 1:] = 1.0
    sol = solve_ivp(rhs, (0, time_end), start.ravel(), method="LSODA",
                    t_eval=[time_end], rtol=1e-7, atol=1e-9, lband=3, uband=3)
    assert sol.success
    s, v, i = sol.y[:, -1].reshape(n, 3).T
    return x, width, s, v, i


def matano(x, s, levels):
    """Diffusivity at given s from the profile alone (Boltzmann-Matano)."""
    excess = CubicSpline(x, s - s[-1])
    result = []
    for level in levels:
        x0 = brentq(lambda z: excess(z) + s[-1] - level, 0, 0.6 * half_wafer)
        area = x0 * excess(x0) + excess.integrate(x0, half_wafer)
        result.append(float(area / (-2 * time_end * excess(x0, 1))))
    return np.array(result)


levels = np.array([0.2, 0.5, 0.8])
ratio_V = C_V / C_s
x, width, s, v, i = simulate(ratio_V, C_i / C_s, P_V / C_s,
                             D_i * C_i / C_s, k_release, 1.0)
D_levels = matano(x, s, levels)
assert np.all(abs(D_levels / D_eff - 1) < 0.02)

plateau = C_V / (C_V + C_s)
assert abs(s[-1] / plateau - 1) < 0.02


def profile(depth):
    return plateau + (1 - plateau) * erfc(depth / np.sqrt(4 * D_eff * time_end))


profile_error = np.max(abs(s - profile(x)))
assert profile_error < 0.01

supply_formula = 2 * C_s * np.sqrt(D_eff * time_end / np.pi)
supply_model = C_s * np.sum(width * (s + ratio_V * v - ratio_V))
assert abs(supply_model / supply_formula - 1) < 0.015

# The shortfall is eps apart from corrections of order C_V/C_s (a few percent)
shortfall = np.max(1 - i)
assert abs(shortfall / eps - 1) < 0.08

# ---------- interstitials not fully saturated: D must depend on s ------------
eps_test = 0.3
p_test = P_V / C_s
x2, _, s2, v2, i2 = simulate(1e-4, 1e-4, p_test, p_test / eps_test, 100.0, 0.0)
ratio_model = matano(x2, s2, levels) / p_test
ratio_formula = 1 / np.sqrt((1 - eps_test) ** 2 + 4 * eps_test * levels)
assert np.all(abs(ratio_model / ratio_formula - 1) < 0.03)
assert np.max(abs(i2 - (1 - eps_test * (1 - v2)))) < 0.01


# ---------- dislocations as inner surfaces -----------------------------------
def dislocation_fill():
    n = 240
    u = np.linspace(np.log(r_capture), np.log(1 / np.sqrt(np.pi * rho_disl)), n)
    du = u[1] - u[0]
    r = np.exp(u)

    def rhs(_, g):
        out = np.zeros(n)
        out[1:-1] = g[2:] - 2 * g[1:-1] + g[:-2]
        out[-1] = 2 * (g[-2] - g[-1])
        return D_eff * out / (du * r) ** 2

    start = np.zeros(n)
    start[0] = 1.0
    sol = solve_ivp(rhs, (0, time_end), start, method="LSODA",
                    t_eval=[time_end], rtol=1e-7, atol=1e-10, lband=1, uband=1)
    assert sol.success
    y = 2 * np.pi * r ** 2 * sol.y[:, -1]
    return rho_disl * du * (np.sum(y) - 0.5 * (y[0] + y[-1]))


fill_model = dislocation_fill()
Dt = D_eff * time_end
fill_formula = rho_disl * 4 * np.pi * Dt / np.log(4 * Dt / r_capture ** 2)
# the logarithm is a leading-order estimate, with error of order 1/log
assert abs(fill_formula / fill_model - 1) < 0.12

# ---------- Fermi-level shift by triply charged Cu_s -------------------------
kT_eV = k_B * T / q_e
n_i = N_band_300 * (T / 300) ** 1.5 * np.exp(-gap_eV / (2 * kT_eV))
shift = np.arcsinh(3 * C_s / (2 * n_i))     # in units of kT
assert 3 * shift < 0.05

# ---------- output -----------------------------------------------------------
print("INPUTS (illustrative values or model choices)")
print(f"temperature: {T:.0f} K; time: {time_end:.0f} s")
print(f"wafer thickness: {2 * half_wafer * 1e4:.0f} um")
print(f"Ge atom density C_0: {C_0:.2e} cm^-3")
print(f"Ge self-diffusivity D_SD: {D_SD:.2e} cm^2/s")
print(f"solubility of Cu_s: {C_s:.2e} cm^-3")
print(f"solubility of Cu_i: {C_i:.2e} cm^-3")
print(f"diffusivity of Cu_i: {D_i:.2e} cm^2/s")
print(f"vacancy equilibrium concentration (choice): {C_V:.2e} cm^-3")
print(f"capture and core radius: {r_capture * 1e7:.2f} nm")
print("CORRELATION FACTOR")
print(f"mean cosine, finite lattice: {mean_cos:.4f}")
print(f"f, finite lattice: {f_lattice:.4f}")
print("MAIN RESULT")
print(f"product D_V*C_V: {P_V:.3e} cm^-1 s^-1")
print(f"vacancy diffusivity D_V: {D_V:.3e} cm^2/s")
print(f"D_eff, full formula: {D_eff:.3e} cm^2/s")
print(f"D_eff, limit C_s >> C_V: {P_V / C_s:.3e} cm^2/s")
for level, value in zip(levels, D_levels):
    print(f"D from simulated profile at s={level:.1f}: {value:.3e} cm^2/s")
print(f"diffusion length 2*sqrt(D_eff*t): {2e4 * np.sqrt(Dt):.1f} um")
print(f"plateau s_0: formula {plateau:.4f}, simulated {s[-1]:.4f}")
s_of_x = CubicSpline(x, s)
for depth in (10, 20, 40, 60):
    print(f"C_s at {depth} um: formula {C_s * profile(depth * 1e-4):.3e}, "
          f"simulated {C_s * float(s_of_x(depth * 1e-4)):.3e} cm^-3")
print(f"largest profile difference in s: {profile_error:.1e}")
print(f"vacancies supplied per face: formula {supply_formula:.3e}, "
      f"simulated {supply_model:.3e} cm^-2")
print("UNSATURATED INTERSTITIALS, TEST CASE")
print(f"eps in test case: {eps_test:.1f}")
for level, a, b in zip(levels, ratio_formula, ratio_model):
    print(f"D(s)/D_eff at s={level:.1f}: formula {a:.3f}, simulated {b:.3f}")
print("NEGLECTED EFFECTS IN THE EXAMPLE")
print(f"eps = D_V C_V/(D_i C_i): {eps:.2e}")
print(f"largest simulated shortfall 1-i: {shortfall:.2e}")
print(f"Cu_i crossing time L^2/D_i, half wafer: {half_wafer**2 / D_i:.1f} s")
print(f"capture rate constant k_f: {k_forward:.2e} cm^3/s")
print(f"release time 1/k_r: {1e3 / k_release:.2f} ms")
print(f"vacancy capture length: {capture_length * 1e7:.0f} nm")
print(f"rough gap at T: {gap_eV:.2f} eV; kT: {kT_eV:.4f} eV")
print(f"rough sqrt(Nc*Nv) at 300 K: {N_band_300:.1e} cm^-3")
print(f"intrinsic carrier density: {n_i:.2e} cm^-3")
print(f"Fermi shift/kT: {shift:.2e}; times charge 3: {3 * shift:.2e}")
print(f"dislocation density considered: {rho_disl:.0e} cm^-2")
print(f"bulk filling by dislocations: radial solution {fill_model:.2e}, "
      f"estimate {fill_formula:.2e}")
print(f"D_SD/D_eff (scale of direct exchange): {D_SD / D_eff:.1e}")
print("no test failed")
```

Printed output:

```
INPUTS (illustrative values or model choices)
temperature: 900 K; time: 3600 s
wafer thickness: 500 um
Ge atom density C_0: 4.40e+22 cm^-3
Ge self-diffusivity D_SD: 8.00e-17 cm^2/s
solubility of Cu_s: 5.00e+15 cm^-3
solubility of Cu_i: 2.00e+14 cm^-3
diffusivity of Cu_i: 5.00e-05 cm^2/s
vacancy equilibrium concentration (choice): 1.00e+14 cm^-3
capture and core radius: 0.50 nm
CORRELATION FACTOR
mean cosine, finite lattice: -0.3330
f, finite lattice: 0.5004
MAIN RESULT
product D_V*C_V: 7.040e+06 cm^-1 s^-1
vacancy diffusivity D_V: 7.040e-08 cm^2/s
D_eff, full formula: 1.380e-09 cm^2/s
D_eff, limit C_s >> C_V: 1.408e-09 cm^2/s
D from simulated profile at s=0.2: 1.384e-09 cm^2/s
D from simulated profile at s=0.5: 1.382e-09 cm^2/s
D from simulated profile at s=0.8: 1.381e-09 cm^2/s
diffusion length 2*sqrt(D_eff*t): 44.6 um
plateau s_0: formula 0.0196, simulated 0.0195
C_s at 10 um: formula 3.780e+15, simulated 3.779e+15 cm^-3
C_s at 20 um: formula 2.676e+15, simulated 2.675e+15 cm^-3
C_s at 40 um: formula 1.101e+15, simulated 1.100e+15 cm^-3
C_s at 60 um: formula 3.775e+14, simulated 3.777e+14 cm^-3
largest profile difference in s: 1.2e-04
vacancies supplied per face: formula 1.258e+13, simulated 1.258e+13 cm^-2
UNSATURATED INTERSTITIALS, TEST CASE
eps in test case: 0.3
D(s)/D_eff at s=0.2: formula 1.170, simulated 1.170
D(s)/D_eff at s=0.5: formula 0.958, simulated 0.958
D(s)/D_eff at s=0.8: formula 0.830, simulated 0.830
NEGLECTED EFFECTS IN THE EXAMPLE
eps = D_V C_V/(D_i C_i): 7.04e-04
largest simulated shortfall 1-i: 6.77e-04
Cu_i crossing time L^2/D_i, half wafer: 12.5 s
capture rate constant k_f: 3.15e-11 cm^3/s
release time 1/k_r: 7.95 ms
vacancy capture length: 33 nm
rough gap at T: 0.40 eV; kT: 0.0776 eV
rough sqrt(Nc*Nv) at 300 K: 7.0e+18 cm^-3
intrinsic carrier density: 2.76e+18 cm^-3
Fermi shift/kT: 2.72e-03; times charge 3: 8.15e-03
dislocation density considered: 1e+03 cm^-2
bulk filling by dislocations: radial solution 2.94e-03, estimate 2.74e-03
D_SD/D_eff (scale of direct exchange): 5.8e-08
no test failed
```
